# Why Fourier interpolation can make a positive electron density negative: verification in Python

```python
"""
Result under test: Fourier interpolation of non-negative density samples can
be negative, especially in vacuum; interpolation of orbitals followed by
squaring keeps the density non-negative, though not necessarily accurate.
L: cell length, N: odd number of nodes per direction, h=L/N: spacing,
sigma: Gaussian density width, K=pi/h: grid edge wave number, F: Fourier
transform, s: reduced density gradient. Lengths are in nm, energies in eV.
The 3D example has two electrons in one normalized Gaussian orbital.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from pyscf.dft import libxc

pi = np.pi
L, N, sigma = 1.0, 25, 0.05
h = L / N
K = pi / h
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9  # eV nm
C_x = 0.75 * (3 / pi)**(1 / 3) * coulomb
kappa, mu = 0.804, 0.2195149727645171  # parameters defining PBE exchange


def nodes(n, length):
    return np.arange(-(n // 2), n // 2 + 1) * length / n


def interpolate(samples, length, x):
    """Value and derivative of the trigonometric interpolant, odd node count."""
    n = len(samples)
    m = np.arange(-(n // 2), n // 2 + 1)
    coef = np.exp(-2j * pi * np.outer(m, nodes(n, length)) / length) @ samples / n
    phase = np.exp(2j * pi * np.outer(np.atleast_1d(x), m) / length)
    return phase @ coef, phase @ (2j * pi * m / length * coef)


def orbital(x):
    return (2 * pi * sigma**2)**(-0.25) * np.exp(-x**2 / (4 * sigma**2))


def density(x):
    return np.exp(-x**2 / (2 * sigma**2)) / np.sqrt(2 * pi * sigma**2)


def F_density(k):
    return np.exp(-k**2 * sigma**2 / 2)


def F_orbital(k):
    return (8 * pi * sigma**2)**0.25 * np.exp(-k**2 * sigma**2)


def line_factors(x, route):
    """One Cartesian factor of the density and its derivative."""
    x = np.atleast_1d(x)
    if route == "true":
        return density(x), -x / sigma**2 * density(x)
    if route == "density":
        value, slope = interpolate(density(nodes(N, L)), L, x)
        return value.real, slope.real
    value, slope = interpolate(orbital(nodes(N, L)), L, x)
    return value.real**2, 2 * value.real * slope.real


def reduced_gradient(rho, gradient):
    return np.abs(gradient) / (2 * (3 * pi**2)**(1 / 3) * rho**(4 / 3))


def pbe_factor(s):
    return 1 + kappa - kappa / (1 + mu * s**2 / kappa)


def axis_density(x, route):
    value, slope = line_factors(x, route)
    centre = line_factors(0.0, route)[0][0]
    return 2 * value * centre**2, 2 * slope * centre**2


# Kernel form against explicit Fourier coefficients.
x_test = np.array([0.013, 0.111, 0.227, 0.333, 0.471])
grid = nodes(N, L)
sign = (-1.0)**np.arange(-(N // 2), N // 2 + 1)
kernel_sum = np.array([np.sin(pi * x / h) / N * np.sum(
    sign * density(grid) / np.sin(pi * (x - grid) / L)) for x in x_test])
assert np.allclose(kernel_sum, line_factors(x_test, "density")[0], atol=1e-12)

# More than M zero samples force negativity; exactly M need not.
rng = np.random.default_rng(7)
dense = (np.arange(40 * N) + 0.5) * L / (40 * N) - L / 2
for trial in range(100):
    samples = rng.uniform(0.2, 1.0, N)
    samples[rng.choice(N, N // 2 + 1, replace=False)] = 0
    assert interpolate(samples, L, dense)[0].real.min() < -1e-6
zero_nodes = grid[0:2 * (N // 2):2]
assert len(zero_nodes) == N // 2
touching = np.prod(1 - np.cos(2 * pi * (grid[:, None] - zero_nodes) / L), axis=1)
touch_fine = interpolate(touching, L, dense)[0].real
assert touch_fine.min() > -1e-12 * touch_fine.max()

# Alternating sums and far ringing, tested in a long cell.
long_N = 401
long_L = long_N * h
long_grid = nodes(long_N, long_L)
long_sign = (-1.0)**np.arange(-(long_N // 2), long_N // 2 + 1)
far_x = 100.5 * h
far_ratios = []
for function, transform in ((density, F_density), (orbital, F_orbital)):
    staggered = np.sum(long_sign * function(long_grid))
    assert abs(staggered / (2 * transform(K) / h) - 1) < 1e-6
    actual = interpolate(function(long_grid), long_L, far_x)[0][0].real
    law = np.sin(pi * far_x / h) * 2 * transform(K) / (
        long_L * np.sin(pi * far_x / long_L))
    far_ratios.append(actual / law)
    assert abs(actual / law - 1) < 0.02  # finite-distance correction

# For band-limited complex orbitals a sufficiently large density grid is exact
# up to round-off.
degree = 4
waves = np.arange(-degree, degree + 1)
coefs = rng.normal(size=(2, 9)) + 1j * rng.normal(size=(2, 9))
occupations = np.array([2.0, 0.7])


def many_orbitals(x):
    return np.exp(2j * pi * np.outer(x, waves) / L) @ coefs.T


def many_density(x):
    return np.abs(many_orbitals(x))**2 @ occupations


reference = many_density(dense)
errors = {}
for n in (9, 15, 17):
    result = interpolate(many_density(nodes(n, L)), L, dense)[0].real
    errors[n] = np.max(np.abs(result - reference)) / reference.max()
orbital_values = many_orbitals(nodes(9, L))
from_orbitals = sum(occupations[i] * np.abs(
    interpolate(orbital_values[:, i], L, dense)[0])**2 for i in range(2))
assert np.allclose(from_orbitals, reference, rtol=1e-10, atol=1e-10)
assert errors[17] < 1e-12 and errors[15] > 1e-4 and errors[9] > 1e-3

# Smooth-density ringing: aliasing identity, bound on depth, rapid decay.
series = []
all_waves = np.arange(-150, 151)
all_coefs = F_density(2 * pi * all_waves / L) / L
for n in (17, 25, 33, 41):
    samples = density(nodes(n, L))
    midpoints = (np.arange(-(n // 2), n // 2) + 0.5) * L / n
    shift = np.rint(all_waves / n).astype(int)
    odd = shift % 2 == 1
    aliasing = -2 * np.cos(2 * pi * np.outer(
        midpoints, all_waves[odd]) / L) @ all_coefs[odd]
    at_midpoints = interpolate(samples, L, midpoints)[0].real
    assert np.allclose(at_midpoints - density(midpoints), aliasing,
                       rtol=0, atol=1e-12)
    minimum = interpolate(samples, L, dense)[0].real.min()
    bound = 2 * np.sum(all_coefs[np.abs(all_waves) > n // 2])
    assert 0 < -minimum <= bound
    scale = 2 * F_density(pi * n / L) / L
    series.append((n, minimum / density(0), -minimum / scale, -minimum / bound))
for coarse, finer in zip(series[:-1], series[1:]):
    assert abs(finer[1]) < 0.05 * abs(coarse[1])

# The undershoot of a step does not disappear when the grid is refined.
step_minima = []
for n in (99, 303):
    step = (np.abs(nodes(n, L)) < L / 6).astype(float)
    fine = (np.arange(20 * n) + 0.5) * L / (20 * n) - L / 2
    step_minima.append(interpolate(step, L, fine)[0].real.min())
assert step_minima[0] < -0.05
assert abs(step_minima[1] - step_minima[0]) < 0.01

# Power laws of s just on the positive side of zeros in vacuum.
density_zero = brentq(lambda x: line_factors(x, "density")[0][0],
                      10.5 * h, 11.5 * h, xtol=1e-14)
orbital_zero = brentq(lambda x: interpolate(orbital(grid), L, x)[0][0].real,
                      10.5 * h, 11.5 * h, xtol=1e-14)
powers = []
for route, zero, expected in (("density", density_zero, 4 / 3),
                              ("orbital", orbital_zero, 5 / 3)):
    points = zero - np.array([h / 50, h / 400])
    s_pair = reduced_gradient(*axis_density(points, route))
    power = np.log(s_pair[1] / s_pair[0]) / np.log(8)
    assert abs(power - expected) < 0.03
    powers.append(power)

# PBE exchange formula and units against libxc.
bohr = const.physical_constants["Bohr radius"][0] * 1e9
hartree = const.physical_constants["Hartree energy in eV"][0]
rho_check, grad_check = axis_density(np.array([0.03, 0.08, 0.13]), "true")
xc_input = np.zeros((4, 3))
xc_input[0], xc_input[1] = rho_check * bohr**3, grad_check * bohr**4
library = libxc.eval_xc("PBE,", xc_input, spin=0, deriv=0)[0] * hartree
own = -C_x * rho_check**(1 / 3) * pbe_factor(reduced_gradient(rho_check, grad_check))
assert np.allclose(own, library, rtol=1e-6)

# Three-dimensional quadrature; no fine point coincides with a node. The charge
# added by clipping and the energy errors after clipping are converged only to
# about 2% on this quadrature grid.
fine_N = 4 * N
fine = (np.arange(fine_N) + 0.5) * L / fine_N - L / 2
volume = (L / fine_N)**3
results = {}
for route in ("true", "density", "orbital"):
    a, da = line_factors(fine, route)
    ax, ay, az = a[:, None, None], a[None, :, None], a[None, None, :]
    dx, dy, dz = da[:, None, None], da[None, :, None], da[None, None, :]
    rho = 2 * ax * ay * az
    gradient = 2 * np.sqrt((dx * ay * az)**2 + (ax * dy * az)**2 + (ax * ay * dz)**2)
    charge = rho.sum() * volume
    assert abs(charge - 2) < 1e-9
    if route == "density":
        with np.errstate(invalid="ignore"):
            raw_energy = -C_x * np.sum(rho**(4 / 3)) * volume
        assert np.isnan(raw_energy)
        negative_fraction = np.mean(rho < 0)
    positive = rho > 0
    p = rho[positive]
    s = reduced_gradient(p, gradient[positive])
    lda = -C_x * np.sum(p**(4 / 3)) * volume
    pbe = -C_x * np.sum(p**(4 / 3) * pbe_factor(s)) * volume
    results[route] = (charge, p.sum() * volume, lda, pbe)
analytic_lda = -C_x * 2**(4 / 3) * (2 * pi * sigma**2)**(-2) * (
    1.5 * pi * sigma**2)**1.5
assert abs(results["true"][2] / analytic_lda - 1) < 1e-8
assert results["density"][1] > 2 + 1e-8
for index in (2, 3):
    density_error = abs(results["density"][index] - results["true"][index])
    orbital_error = abs(results["orbital"][index] - results["true"][index])
    assert orbital_error < 0.1 * density_error

print(f"cell {L:.2f} nm; N {N}; spacing {h:.3f} nm; sigma {sigma:.3f} nm")
print(f"K {K:.5f} nm^-1; K*sigma {K*sigma:.5f}; C_x {C_x:.6f} eV nm")
print(f"F_density(K) {F_density(K):.6e}; F_orbital(K) {F_orbital(K):.6e} nm^0.5")
print(f"3D peak density {axis_density(0.0, 'true')[0][0]:.5f} nm^-3")
scan = np.linspace(0, L / 2, 20001)
scan_rho = axis_density(scan, "density")[0]
first = np.flatnonzero(scan_rho < 0)[0]
print(f"first negative axis point: {scan[first]:.5f} nm")
print(f"far actual/law: density {far_ratios[0]:.5f}, orbital {far_ratios[1]:.5f}")
print("axis x/nm: true, density-route, orbital-route density / nm^-3")
mid = np.array([5.5, 6.5, 7.5, 8.5, 11.5]) * h
table = np.array([axis_density(mid, r)[0] for r in ("true", "density", "orbital")])
assert table[1, 0] < 0 and table[1, 2] < 0 and table[1, 4] < 0
assert table[2, 4] > 10 * table[0, 4]  # positive does not mean accurate
for i, x in enumerate(mid):
    print(f"{x:.2f}: {table[0,i]:.5e}, {table[1,i]:.5e}, {table[2,i]:.5e}")
print("axis x/nm: LDA exchange potential / eV, same order, real cube root")
potential = -4 / 3 * C_x * np.cbrt(table)
for i, x in enumerate(mid):
    print(f"{x:.2f}: {potential[0,i]:.5e}, {potential[1,i]:.5e}, {potential[2,i]:.5e}")
print("axis x/nm: reduced gradient s, same order (dimensionless)")
quarter = np.array([6.25, 8.25, 10.25]) * h
s_table = np.array([reduced_gradient(*axis_density(quarter, r))
                    for r in ("true", "density", "orbital")])
assert s_table[1, 1] < 0.5 * s_table[0, 1]
assert abs(s_table[2, 1] / s_table[0, 1] - 1) < 0.02
for i, x in enumerate(quarter):
    print(f"{x:.2f}: {s_table[0,i]:.5e}, {s_table[1,i]:.5e}, {s_table[2,i]:.5e}")
print(f"s growth powers at zeros: density {powers[0]:.4f}, orbital {powers[1]:.4f}")
print(f"negative fraction of quadrature points {negative_fraction:.5f}; raw LDA energy {raw_energy} eV")
print(f"charge added by clipping on this quadrature grid {results['density'][1]-2:.6e} electrons")
for route in ("true", "density", "orbital"):
    label = "density, clipped" if route == "density" else route
    print(f"{label}: E_x LDA {results[route][2]:.8f} eV, PBE {results[route][3]:.8f} eV")
for route in ("density", "orbital"):
    print(f"{route} route error: LDA {results[route][2]-results['true'][2]:.5e} eV, "
          f"PBE {results[route][3]-results['true'][3]:.5e} eV")
print(f"true LDA exchange energy in joules: {results['true'][2]*const.e:.6e} J")
print("N: 1D minimum/true peak, depth/(2F(K)/L), depth/aliasing bound")
for n, relative, ratio, bound_ratio in series:
    print(f"{n}: {relative:.5e}, {ratio:.4f}, {bound_ratio:.4f}")
print(f"unit-step minima: N=99 {step_minima[0]:.5f}, N=303 {step_minima[1]:.5f}")
print(f"degree-4 orbitals, density error/peak: 9 nodes {errors[9]:.3e}, "
      f"15 nodes {errors[15]:.3e}, 17 nodes {errors[17]:.3e}")
print("every check passed")
```

It prints:

```
cell 1.00 nm; N 25; spacing 0.040 nm; sigma 0.050 nm
K 78.53982 nm^-1; K*sigma 3.92699; C_x 1.063498 eV nm
F_density(K) 4.480398e-04; F_orbital(K) 1.005028e-07 nm^0.5
3D peak density 1015.89817 nm^-3
first negative axis point: 0.21540 nm
far actual/law: density 0.99794, orbital 0.99152
axis x/nm: true, density-route, orbital-route density / nm^-3
0.22: 6.35155e-02, -3.81542e-02, 6.35150e-02
0.26: 1.36518e-03, 1.03689e-01, 1.36525e-03
0.30: 1.54721e-05, -1.01358e-01, 1.54637e-05
0.34: 9.24617e-08, 9.98125e-02, 9.31440e-08
0.46: 4.24139e-16, -9.61066e-02, 1.38921e-12
axis x/nm: LDA exchange potential / eV, same order, real cube root
0.22: -5.65764e-01, 4.77371e-01, -5.65763e-01
0.26: -1.57304e-01, -6.66172e-01, -1.57306e-01
0.30: -3.53339e-02, 6.61142e-01, -3.53276e-02
0.34: -6.41204e-03, -6.57765e-01, -6.42777e-03
0.46: -1.06540e-05, 6.49521e-01, -1.58221e-04
axis x/nm: reduced gradient s, same order (dimensionless)
0.25: 1.03699e+02, 2.65684e+01, 1.03695e+02
0.33: 3.01832e+03, 3.05147e+01, 3.00690e+03
0.41: 1.94111e+05, 3.08658e+01, 4.78189e+04
s growth powers at zeros: density 1.3338, orbital 1.6662
negative fraction of quadrature points 0.45741; raw LDA energy nan eV
charge added by clipping on this quadrature grid 8.002991e-04 electrons
true: E_x LDA -13.88807781 eV, PBE -15.55535466 eV
density, clipped: E_x LDA -13.88838185 eV, PBE -15.55583324 eV
orbital: E_x LDA -13.88807781 eV, PBE -15.55535465 eV
density route error: LDA -3.04038e-04 eV, PBE -4.78579e-04 eV
orbital route error: LDA -6.20778e-10 eV, PBE 9.09129e-09 eV
true LDA exchange energy in joules: -2.225115e-18 J
N: 1D minimum/true peak, depth/(2F(K)/L), depth/aliasing bound
17: -8.15765e-03, 1.1506, 0.5563
25: -9.97107e-05, 0.8878, 0.6197
33: -2.72045e-07, 0.7418, 0.6999
41: -1.58072e-10, 0.6403, 0.7859
unit-step minima: N=99 -0.14671, N=303 -0.14295
degree-4 orbitals, density error/peak: 9 nodes 3.858e-01, 15 nodes 4.545e-02, 17 nodes 6.236e-16
every check passed
```
